**Stored energy and bending loss of a clamped string under tension**

The program tests that, for a material loss angle independent of frequency, at fixed antinode amplitude $a$ and high tensile stress $\sigma$, the stored energy $W$ grows as $\sigma$, while the clamp-dominated loss per cycle and the quality factor $Q$ grow as $\sqrt\sigma$. The parameter $\lambda=(h/L)\sqrt{E/(12\sigma)}$ is the clamp-layer length divided by the string length $L$, with thickness $h$ and Young's modulus $E$; $\phi=1/Q_{\rm int}$ is the material's loss angle. A Rayleigh–Ritz diagonalization supplies mode frequencies and energies, and the program asserts that the remainders of the series in $\lambda$ shrink at the expected order. It also asserts agreement with $Q$ from complex frequencies for modes 1 to 3, the growth of bending loss over six tensions starting from zero, and the independence of bending loss from tension for hinged ends. A time-domain viscoelastic solid confirms that the loss from oscillating elongation is of fourth order in amplitude. For the germanium bridge, raising the stress from 0.2 to 0.8 GPa multiplies the stored energy by 3.97, the loss per cycle by 1.94 and $Q$ by 2.04. Compared with zero stress, the bridge at 0.2 GPa loses 8.2 times as much per cycle at the same amplitude, yet its $Q$ is 74 times higher.

## Check in Python

```python
"""
Result under test: for a clamped string under high tensile stress sigma, at
fixed antinode amplitude a and frequency-independent loss angle phi, the
stored energy W grows as sigma, the bending
loss per cycle grows as sqrt(sigma), and so Q grows as sqrt(sigma).

Symbols: L, w, h length, width, thickness; A = w h; I = w h^3/12;
E Young's modulus; phi = 1/Q_int loss angle of the material; rho density;
lam = sqrt(E I/(sigma A))/L relative thickness of the clamp layer;
W_b bending part of W; loss per cycle = 2 pi phi W_b; n mode number.
The reference side is a Rayleigh-Ritz diagonalization of the energy
functional in polynomials; no boundary-layer formula enters it.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eig, eigh
from scipy.optimize import brentq

pi = np.pi
GRID = np.linspace(-1, 1, 2001)


def make_basis(count, clamped):
    """Polynomials on 0 < x/L < 1 with u = 0 (and u' = 0 if clamped)."""
    coef = np.zeros((count + 5, count))
    for k in range(count):
        coef[k, k] = 1.0
        if clamped:
            coef[k + 2, k] = -2 * (2 * k + 5) / (2 * k + 7)
            coef[k + 4, k] = (2 * k + 3) / (2 * k + 7)
        else:
            coef[k + 2, k] = -1.0
    t, weight = leg.leggauss(count + 10)
    weight = weight / 2
    vander = leg.legvander(t, count + 4)
    curv = 4 * vander[:, :-2] @ leg.legder(coef, 2)
    coef = coef / np.sqrt(weight @ curv**2)
    u0 = vander @ coef
    u1 = 2 * vander[:, :-1] @ leg.legder(coef, 1)
    u2 = 4 * vander[:, :-2] @ leg.legder(coef, 2)
    gram = [f.T @ (weight[:, None] * f) for f in (u2, u1, u0)]
    return coef, gram[0], gram[1], gram[2]


def vibrate(basis, bending, tension, mass, n, amplitude=1.0):
    """Angular frequency, bending energy, tension energy, mode shape."""
    coef, B, T, M = basis
    values, vectors = eigh(mass * M, bending * B + tension * T)
    v = vectors[:, -n]
    v = v * amplitude / np.max(np.abs(leg.legval(GRID, coef @ v)))
    return (values[-n]**-0.5, 0.5 * bending * v @ B @ v,
            0.5 * tension * v @ T @ v, coef @ v)


clamped = make_basis(120, True)
hinged = make_basis(30, False)

# --- Frequency against the characteristic equation of the lowest mode
lam = 0.005


def characteristic(k):
    g = np.sqrt(k**2 + 1 / lam**2)
    return k * np.tan(k / 2) + g * np.tanh(g / 2)


k_root = brentq(characteristic, pi + 1e-6, 2 * pi, xtol=1e-13)
omega_root = np.sqrt(k_root**2 + lam**2 * k_root**4)
omega_ritz = vibrate(clamped, lam**2, 1, 1, 1)[0]
assert abs(omega_ritz / omega_root - 1) < 1e-7

# --- Series in lam: the remainders must shrink with the next power of lam
remainder = []
for lam in (0.008, 0.004):
    omega, wb, wt, _ = vibrate(clamped, lam**2, 1, 1, 1)
    w0 = pi**2 / 4
    remainder.append([
        omega**2 / pi**2 - (1 + 4 * lam + (12 + pi**2) * lam**2),
        wb / (wb + wt) - (2 * lam + (4 + pi**2) * lam**2),
        (wb + wt) / w0 - (1 + 2 * lam),
        wb / (2 * lam * w0) - (1 + (4 + pi**2 / 2) * lam)])
shrink = np.array(remainder[0]) / np.array(remainder[1])
assert np.all((shrink[:2] > 6) & (shrink[:2] < 10))
assert np.all((shrink[2:] > 3) & (shrink[2:] < 5))

# --- Q from complex frequencies with a complex modulus, modes 1 to 3
lam, phi_test = 0.005, 1e-3
_, B, T, M = clamped
inverse = eig(M, (1 + 1j * phi_test) * lam**2 * B + T, right=False)
inverse = inverse[np.argsort(-inverse.real)]
for n in (1, 2, 3):
    root = np.sqrt(1 / inverse[n - 1])
    inverse_q = 2 * root.imag / root.real
    series = phi_test * (2 * lam + (4 + n**2 * pi**2) * lam**2)
    assert abs(inverse_q / series - 1) < 5e-3

# --- Hinged ends: bending loss at fixed amplitude ignores the tension
hinged_loss = []
for tension in (1e4, 4e4):
    _, wb, wt, _ = vibrate(hinged, 1, tension, 1, 1)
    hinged_loss.append(wb)
    assert abs((wb + wt) / wb / (1 + tension / pi**2) - 1) < 1e-5
hinged_ratio = hinged_loss[1] / hinged_loss[0]
assert abs(hinged_ratio - 1) < 1e-5

# --- Clamped ends: bending loss at fixed amplitude rises from zero tension
sweep = [vibrate(clamped, 1, s, 1, 1)[1] for s in (0, 1, 10, 100, 1e3, 1e4)]
assert np.all(np.diff(sweep) > 0)


# --- Oscillating elongation of a prestretched viscoelastic solid
def elongation_loss(slope, static=0.05, step=0.1, tau=0.3):
    peak = slope**2 / 2

    def rate(t, y):
        strain = static + peak * np.cos(t)**2
        strain_rate = -peak * np.sin(2 * t)
        return [step * strain_rate - y[0] / tau,
                (strain + y[0]) * strain_rate]
    run = solve_ivp(rate, (0, 8 * pi), [0, 0], method="DOP853",
                    t_eval=[6 * pi, 8 * pi], rtol=1e-11, atol=1e-15)
    loss_modulus = step * 2 * tau / (1 + (2 * tau)**2)
    return run.y[1, 1] - run.y[1, 0], pi / 2 * loss_modulus * peak**2


small, small_formula = elongation_loss(0.1)
large, large_formula = elongation_loss(0.2)
assert abs(small / small_formula - 1) < 1e-4
assert abs(large / large_formula - 1) < 1e-4
elongation_ratio = large / small
assert abs(elongation_ratio - 16) < 0.01

# --- Worked example: strained germanium bridge, rough typical constants
L, w, h, a = 200e-6, 1e-6, 200e-9, 10e-9
E, E_diagonal, G, nu, rho = 100e9, 140e9, 67e9, 0.27, 5300.0
q_int, temperature = 5000.0, 300.0
expansion, conductivity, heat = 6e-6, 60.0, 320.0
pressure = 1e-6 * sc.torr
phi, A, I = 1 / q_int, w * h, w * h**3 / 12
mass = rho * A * L
eV = sc.e


def example(stress, n=1):
    omega, wb, wt, shape = vibrate(clamped, E * I / L**3, stress * A / L,
                                   mass, n, a)
    loss = 2 * pi * phi * wb
    return dict(omega=omega, wb=wb, W=wb + wt, loss=loss, shape=shape,
                Q=2 * pi * (wb + wt) / loss)


stresses = (0.2e9, 0.8e9)
slack = example(0.0)
low, high = (example(s) for s in stresses)
lams = [h / L * np.sqrt(E / (12 * s)) for s in stresses]
loss_ratio = high["loss"] / low["loss"]
energy_ratio = high["W"] / low["W"]
q_ratio = high["Q"] / low["Q"]
assert abs(loss_ratio - 2) < 0.1 and abs(energy_ratio - 4) < 0.1
assert abs(q_ratio - 2) < 0.1


def end_share(state, depth):
    """Share of bending energy within a relative depth of both clamps."""
    t, weight = leg.leggauss(60)
    x = depth * (t + 1) / 2
    curv = 4 * leg.legval(2 * x - 1, leg.legder(state["shape"], 2))
    end = 0.5 * E * I / L**3 * depth / 2 * (weight @ curv**2)
    return 2 * end / state["wb"]


share_one, share_five = (end_share(low, m * lams[0]) for m in (1, 5))
layer_part = 1 / (1 + pi**2 * lams[0] / 2)
assert abs(share_one - layer_part * (1 - np.exp(-2))) < 0.02
assert share_five > 0.95

crossover = np.sqrt(2 / lams[0]) / pi
high_mode_ratio = (example(stresses[1], 15)["loss"]
                   / example(stresses[0], 15)["loss"])
assert high_mode_ratio < 1.3

decay = [s["omega"] / s["Q"] for s in (slack, low, high)]
decay_limit = phi * pi * h / L**2 * np.sqrt(E / (3 * rho))
assert abs(decay[2] / decay_limit - 1) < 0.05
assert abs(decay[2] / decay_limit - 1) < abs(decay[1] / decay_limit - 1)

# --- Sizes of neglected effects, at the stress where each is largest
peak_strain = pi**2 * a**2 / (4 * L**2)
stretch_share = pi / 2 * phi * E * peak_strain**2 * A * L / low["loss"]
tau = h**2 * rho * heat / (pi**2 * conductivity)
relax = E * expansion**2 * temperature / (rho * heat)
x = high["omega"] * tau
thermoelastic_share = relax * x / (1 + x**2) / phi
gas_speed = np.sqrt(sc.k * temperature / (28 * sc.atomic_mass))
gas_share = max(s["Q"] / (np.sqrt(pi / 2) / 4 * rho * h * s["omega"]
                          * gas_speed / pressure) for s in (low, high))
shear_speed = np.sqrt(G / rho)
force = 2 * stresses[1] * A * pi * a / L
mobility = 3.4 * (1 - nu) / 16 * high["omega"]**2 / (rho * shear_speed**3)
q_support = high["omega"] * high["W"] / (0.5 * force**2 * mobility)
support_share = high["Q"] / q_support
shear_size = stresses[1] / (5 / 6 * G)
plate_size = 1 / np.sqrt(1 - nu**2) - 1
anisotropy_size = np.sqrt(E_diagonal / E) - 1
assert max(stretch_share, thermoelastic_share, gas_share,
           support_share, shear_size, plate_size) < 0.06

print(f"Length {L*1e6:.0f} um, width {w*1e6:.0f} um, thickness {h*1e9:.0f} nm")
print(f"Antinode amplitude {a*1e9:.0f} nm, material Q {q_int:.0f}")
print(f"Rough E {E/1e9:.0f} GPa, shear modulus {G/1e9:.0f} GPa")
print(f"Rough density {rho:.0f} kg/m3, Poisson ratio {nu:.2f}")
print(f"Temperature {temperature:.0f} K, gas {pressure/sc.torr:.0e} Torr")
print(f"Zero stress: frequency {slack['omega']/(2*pi*1e3):.2f} kHz")
print(f"Zero stress: stored energy {slack['W']/eV:.3f} eV")
print(f"Zero stress: loss per cycle {slack['loss']/eV*1e3:.4f} meV")
print(f"Zero stress: Q {slack['Q']:.0f}, decay rate {decay[0]:.2f} 1/s")
for s, lam, state, rate in zip(stresses, lams, (low, high), decay[1:]):
    tag = f"{s/1e9:.1f} GPa:"
    W0 = s * A * pi**2 * a**2 / (4 * L)
    print(tag, f"static strain {100*s/E:.2f} %, lambda {lam:.6f}")
    print(tag, f"clamp layer length {lam*L*1e6:.3f} um")
    print(tag, f"frequency {state['omega']/(2*pi*1e3):.2f} kHz")
    print(tag, f"stored energy {state['W']/eV:.2f} eV")
    print(tag, f"leading-law stored energy {W0/eV:.2f} eV")
    print(tag, f"loss per cycle {state['loss']/eV*1e3:.3f} meV")
    print(tag, f"leading-law loss {4*pi*phi*lam*W0/eV*1e3:.3f} meV")
    print(tag, f"Q {state['Q']:.4g}, leading law {q_int/(2*lam):.4g}")
    print(tag, f"energy decay rate {rate:.3f} 1/s")
print(f"High-stress limit of decay rate {decay_limit:.3f} 1/s")
print(f"Fourfold stress: stored energy times {energy_ratio:.3f}")
print(f"Fourfold stress: loss at fixed amplitude times {loss_ratio:.3f}")
print(f"Fourfold stress: Q times {q_ratio:.3f}")
print(f"Fourfold stress: loss at fixed energy times {1/q_ratio:.3f}")
print(f"Fourfold stress, hinged ends: loss times {hinged_ratio:.4f}")
print(f"Fourfold stress, mode 15: loss times {high_mode_ratio:.3f}")
print(f"0.2 GPa over zero stress: loss times {low['loss']/slack['loss']:.2f}")
print(f"0.2 GPa over zero stress: energy times {low['W']/slack['W']:.1f}")
print(f"0.2 GPa over zero stress: Q times {low['Q']/slack['Q']:.2f}")
print(f"Bending energy within 1 layer length {100*share_one:.1f} %")
print(f"Bending energy within 5 layer lengths {100*share_five:.1f} %")
print(f"Clamp-to-bulk crossover at 0.2 GPa: mode {crossover:.1f}")
print(f"Elongation loss at doubled amplitude times {elongation_ratio:.3f}")
print(f"Neglected elongation loss / bending loss {stretch_share:.1e}")
print(f"Neglected thermoelastic / material loss {thermoelastic_share:.1e}")
print(f"Neglected gas loss / bending loss {gas_share:.1e}")
print(f"Neglected support loss / bending loss {support_share:.1e}")
print(f"Neglected shear, relative size {100*shear_size:.1f} %")
print(f"Neglected plate stiffening of lambda {100*plate_size:.1f} %")
print(f"Lambda change for rough face-diagonal E {100*anisotropy_size:.0f} %")
print("verified")
```

Output:

```
Length 200 um, width 1 um, thickness 200 nm
Antinode amplitude 10 nm, material Q 5000
Rough E 100 GPa, shear modulus 67 GPa
Rough density 5300 kg/m3, Poisson ratio 0.27
Temperature 300 K, gas 1e-06 Torr
Zero stress: frequency 22.32 kHz
Zero stress: stored energy 0.516 eV
Zero stress: loss per cycle 0.6486 meV
Zero stress: Q 5000, decay rate 28.05 1/s
0.2 GPa: static strain 0.20 %, lambda 0.006455
0.2 GPa: clamp layer length 1.291 um
0.2 GPa: frequency 492.10 kHz
0.2 GPa: stored energy 312.17 eV
0.2 GPa: leading-law stored energy 308.01 eV
0.2 GPa: loss per cycle 5.293 meV
0.2 GPa: leading-law loss 4.997 meV
0.2 GPa: Q 3.706e+05, leading law 3.873e+05
0.2 GPa: energy decay rate 8.343 1/s
0.8 GPa: static strain 0.80 %, lambda 0.003227
0.8 GPa: clamp layer length 0.645 um
0.8 GPa: frequency 977.65 kHz
0.8 GPa: stored energy 1240.16 eV
0.8 GPa: leading-law stored energy 1232.02 eV
0.8 GPa: loss per cycle 10.286 meV
0.8 GPa: leading-law loss 9.994 meV
0.8 GPa: Q 7.576e+05, leading law 7.746e+05
0.8 GPa: energy decay rate 8.108 1/s
High-stress limit of decay rate 7.879 1/s
Fourfold stress: stored energy times 3.973
Fourfold stress: loss at fixed amplitude times 1.943
Fourfold stress: Q times 2.044
Fourfold stress: loss at fixed energy times 0.489
Fourfold stress, hinged ends: loss times 1.0000
Fourfold stress, mode 15: loss times 1.106
0.2 GPa over zero stress: loss times 8.16
0.2 GPa over zero stress: energy times 604.8
0.2 GPa over zero stress: Q times 74.12
Bending energy within 1 layer length 83.8 %
Bending energy within 5 layer lengths 96.9 %
Clamp-to-bulk crossover at 0.2 GPa: mode 5.6
Elongation loss at doubled amplitude times 16.000
Neglected elongation loss / bending loss 5.6e-05
Neglected thermoelastic / material loss 2.2e-03
Neglected gas loss / bending loss 1.7e-04
Neglected support loss / bending loss 1.9e-02
Neglected shear, relative size 1.4 %
Neglected plate stiffening of lambda 3.9 %
Lambda change for rough face-diagonal E 18 %
verified
```
